Why an elementary jog in rocksalt carries half an ion's charge

**The situation**

An edge dislocation in MgO climbs when it absorbs or emits vacancies. It does so at jogs, the places where the line steps from one atomic layer to the next. Every ion in the crystal has formal charge +2e or −2e, yet an elementary jog, in the geometry treated below, has charge +e or −e. In a crystal of singly charged ions the same jog has +e/2 or −e/2, although nobody can add half an ion.

The charge matters in practice because it attracts vacancies and impurities of opposite sign and may trap electrons or holes. It must also be counted correctly when a simulation cell is built.

Two conventions are needed. The formal charge q is the charge of the closed-shell ion, so q = 2e for Mg²⁺ and O²⁻. The jog charge Q is the source of the far electric field before dielectric screening, found by averaging smoothly over many ions that have not yet been polarized by the jog's own field. In a crystal that has responded to that field, the same average gives the screened charge Q/ε_r, with ε_r the relative permittivity. It is the charge in the ionic reference state: no carrier is trapped and no impurity sits at the jog.

**The geometry**

Take the Burgers vector b = (a/2)[110], the slip plane (1−10) and the line direction [001], where a is the cubic lattice parameter. Measure positions in units of a/2, so that ions sit at integers (x, y, z). Neighbours have opposite charges, hence

charge at (x, y, z) = q(−1)^(x+y+z).

Define n = x + y, which counts planes along b, and m = x − y, which counts layers along the slip-plane normal. Their difference is 2y, so n and m have equal parity. Since x + y = n,

charge = q(−1)^(n+z).

The Burgers vector is (1, 1, 0) in these units and raises n by 2. The extra material of the dislocation is therefore two planes, n = 0 and n = 1, which end at the core. At a given height m, equal parity allows just one of them to hold ions. Each layer of extra material is thus one row along [001], with charges +q, −q, +q, … at spacing a/2.

One step in m is the elementary jog height. A change of m by 1 at fixed n is (1/2, −1/2, 0) in units of a/2, of length 1/√2, so

h = (a/2)/√2 = a/(2√2).

An elementary jog is the place where one alternating row ends. On one side of it the row is present; on the other it is missing and the core lies one layer higher.

**Why the charge is one half**

Start from a straight dislocation and remove a finite segment of the lowest extra row. Let the segment begin and end with a cation. It then holds one more cation than anions, and its charge is +q. The crystal is left with charge −q, and there is now a jog at each end of the missing segment.

The segment has an ion at its centre. The plane normal to [001] through that ion is a mirror plane of the perfect crystal, since replacing z by −z about an ion layer changes no charge. We assume that the relaxed straight dislocation keeps this symmetry. The two jogs are then mirror images. If both are in the same electronic state, they have equal charges:

2Q = −q, so Q = −q/2.

The charge cannot be spread along the line between the jogs. That part is a straight dislocation, neutral on average, and its mirror planes forbid a dipole along the line. If the segment begins and ends with an anion, the removed charge is −q and each jog has Q = +q/2.

The sign rule follows: a jog is negative when the missing row starts with a cation, which means that the remaining row ends with an anion. A segment with an even number of ions has a cation at one end and an anion at the other, so its jogs have charges −q/2 and +q/2. Total charges remain whole multiples of q. The halves appear when that total is divided between distant places.

The argument nowhere requires cations and anions to relax alike. It needs an insulating host and the mirror symmetry of the line. If the core reconstructs and acquires a dipole moment P per unit length along the line, charge also appears where P changes. With P₁ before the jog and P₂ after it, the added charge is P₁ − P₂, because bound charge per length is −dP/dz. The half-charge rule then needs this correction.

**What "half an ion" means in a sum**

The same result follows from counting ions. Let a half-row start at k = 0 with a cation, and weight each ion by a smooth function f(k) that falls to zero over a distance of L ions:

S = Σ (−1)^k f(k), for k = 0, 1, 2, …

Shifting the index gives Σ (−1)^k f(k+1) = f(0) − S. Subtract this from S:

Σ (−1)^k [f(k) − f(k+1)] = 2S − f(0),

S = f(0)/2 + (1/2) Σ (−1)^k [f(k) − f(k+1)].

The remaining sum has the same alternating form, with g(k) = f(k) − f(k+1) in place of f(k). Applying the identity to it gives

S = f(0)/2 + g(0)/4 + (1/4) Σ (−1)^k [g(k) − g(k+1)].

For a smooth f of width L, g is at most of order 1/L. The last sum has about L terms of order 1/L², so it is also at most of order 1/L. As the window widens, S tends to f(0)/2. The end of the row counts as half an ion.

A sharp cut would give 0 or 1, depending on where it fell. A distant charge makes no such cut, because the Coulomb weight 1/distance varies smoothly along the row. At distance R from the row's end, and with every ion of the row much farther away than a/2, the potential of the half-row before dielectric screening is therefore

V = (q/2)/(4πε₀R).

The direct sum was evaluated 60 ion spacings from the row's end, taken as the point half a spacing before the first ion (measuring from the first ion itself adds a correction of order 1/R, below 0.004q at this distance), at 0.5, π/2 and 2.5 radians from the row direction. In all three directions the potential corresponds to 0.5q.

**The whole dislocation**

A jog sits in a strained crystal, so the row must be tested in its surroundings. A point-ion crystal was built with the two extra planes ending at a jogged core and the lattice closed below it. Its charge was summed under Gaussian windows of standard deviation 4 and 8, in units of a/2. For a missing row that starts with a cation, the sums are −0.5039q and −0.5010q. The deviation from −q/2 falls about fourfold when the width doubles, as expected for an error proportional to 1/width². Removing that leading error gives

Q = [4(−0.5010q) − (−0.5039q)]/3 = −0.500q.

The opposite jog gives +0.500q and the straight line gives zero. The far end of an 81-ion missing segment has −0.500q, and that of an 80-ion segment +0.500q, as the mirror argument and the sign rule require. Ions close to the jog were also displaced irregularly, by up to 0.15 of a/2 in each direction. The charge was then −0.499q. Moving an ion slightly creates a dipole, and dipoles confined to the neighbourhood of the jog add no net charge. This does not extend to the dielectric response. The jog's field polarizes the crystal with P = Q(1 − 1/ε_r)/(4πr²). If ion shifts alone carried this for ε_r = 10, each shift would be only about 0.036/r² in units of a/2, yet a wide window would then enclose Q/ε_r = −0.05q. The point-ion crystal used here contains no such response.

The layers along the line give another picture. Let c be the core charge of the z = 0 layer when the core is in its lower position. Climb by one step removes a cation from this layer, so the new core charge is c − q. The map n → 1 − n, m → m + 1 takes the lower core into the upper one and reverses every charge, because n changes parity. In the point-ion model, where both species are displaced alike, the new core charge is therefore also −c:

c − q = −c, so c = q/2.

The constructed crystal gives +0.5q before the step and −0.5q after it. Along a straight line these layer charges alternate and average to zero. At the jog the alternation slips: the layers at z = −1 and z = 0 both have −q/2. Each is the first member of an alternating half-line and counts half, so the total is −q/4 − q/4 = −q/2.

**Why the formal charge counts, and not the partial charge**

Electrons in MgO are partly shared, so a charge assigned to one Mg ion is less than 2e. It is tempting to halve that smaller value. The sharing must then be counted at the row's end as well.

Suppose each cation takes back electronic charge δ from its two neighbours in the row, δ/2 across each bond. An interior cation has charge q − δ and an interior anion −(q − δ). A cation at the end of the row has one bond and keeps q − δ/2. Relative to a regular row of partial charges, the end has an excess δ/2. The end charge is

(q − δ)/2 + δ/2 = q/2.

The partial charge cancels. Unequal transfers near the end do not alter this, since each moves charge across one bond and creates a local dipole.

A tight-binding row tests the claim with electrons that really spread. It has one orbital per site, cation cores of charge +2e, anion cores of charge zero, and two electrons per anion. The site energies are ±3.0 eV and the hopping energy is 2.5 eV. These are model values, chosen to make the sharing strong. A cation in the middle has charge 1.698e, whose half is 0.849e. The two ends of an odd row nevertheless have +1.0e each, and those of an even row +1.0e and −1.0e. Lowering the energy of the left end site by 2 eV leaves its end charge at +1.0e.

Filling a localized state does change the answer. With the end site lowered by 2 eV, one electron in the lowest empty state brings the left end from +1.0e to zero. By the same counting, a +e jog in MgO is neutral after trapping one electron, and a −e jog after trapping one hole. Whether such states are occupied in MgO depends on their energies and on the Fermi level, which this model does not determine.

With singly charged ions the outcome differs. One trapped electron turns +e/2 into −e/2, and no whole number of electrons or holes makes the jog neutral.

**Climb and higher jogs**

Consider a jog of charge +q/2. Its remaining row ends with a cation. If a cation vacancy of effective charge −q arrives and is absorbed, that cation is removed and the jog moves by a/2:

+q/2 − q = −q/2.

The row now ends with an anion, and the next vacancy to be absorbed must be an anion vacancy, of charge +q. Steady climb by vacancy absorption therefore consumes both species in turn, and each pair moves the jog by a. A supply of cation vacancies alone reverses the charge of the jog and then stalls this sequence.

A jog two layers high ends two rows. Rows at adjacent heights have opposite charges at the same z, because n changes parity. If they end level, their contributions cancel and Q = 0. If one ends an ion later, the contributions have equal signs and |Q| = q. The constructed crystal gives 0.0q and −1.0q for these two cases. Joining two elementary jogs can thus remove the charge or double it.

**How large the effect is in MgO**

Take a = 0.42 nm, relative permittivity ε_r = 10 and T = 1500 K, a temperature at which diffusion and climb are of interest. The material values here and below are rough. The lengths are

b = 0.42 nm/√2 = 0.297 nm,

h = 0.42 nm/(2√2) = 0.148 nm.

The jog charge is 2e/2 = e = 1.602 × 10⁻¹⁹ C in magnitude. At r = 1 nm the screened point-charge potential is

V = e/(4πε₀ε_r r) = 0.144 V.

The field is V/r = 0.144 V/nm = 1.44 MV/cm. A magnesium vacancy, of charge −2e, is attracted to a +e jog with energy

2e × 0.144 V = 0.288 eV.

This energy varies as 1/r. With kT = 0.129 eV, it equals kT at

r_T = (0.288/0.129) nm = 2.23 nm.

The attraction therefore reaches several lattice parameters. Several neglected effects change this estimate.

*Permittivity.* If ε_r is 25% higher, with all else fixed, r_T falls to 2.23/1.25 = 1.78 nm.

*Other charged defects.* Let 10 ppm of the cation sites hold trivalent impurities of effective charge +e, compensated by 5 ppm of vacancies of charge −2e. Treat both as mobile and unpaired. (A point-charge estimate of impurity–vacancy binding on the two nearest cation shells pairs roughly one vacancy in six at 1500 K, which would lengthen λ below by about 6%.) In a weak potential φ, the density of a species with charge ze changes from n_z to n_z(1 − zeφ/kT). The mean densities are neutral together, so the net charge density is −φ Σ n_z z²e²/kT. Poisson's equation becomes

∇²φ = φ/λ², with λ² = ε₀ε_r kT/(Σ n_z z²e²).

Its decaying solution around a point charge is proportional to exp(−r/λ)/r. Here λ = 6.64 nm. The distance at which the attraction equals kT now satisfies r = r_T exp(−r/λ), which gives 1.72 nm. This shows the size of the effect and no more: a sphere of radius λ holds about one mobile defect, too few for a smooth density, and the potential energy is not small compared with kT at the distance found.

*Elasticity.* Put x along b and y along the slip-plane normal, towards the extra material. For an isotropic solid with Poisson ratio ν, the standard edge field on the line x = 0 has

∂uₓ/∂x = (b/2πy)[−1 + 1/(2(1 − ν))],

∂u_y/∂y = −(b/2πy)(1 − 2ν)/(2(1 − ν)).

Their sum is the dilatation, −b(1 − 2ν)/[2π(1 − ν)y]. Multiplying by minus the bulk modulus, K = 2μ(1 + ν)/[3(1 − 2ν)] with μ the shear modulus, gives the pressure

p = μb(1 + ν)/[3π(1 − ν)y].

Below the extra material y is negative and the crystal is in tension. A vacancy that pushes its surroundings outward by a volume ΔV is attracted there with energy |p|ΔV. For μ = 100 GPa, ν = 0.2 and ΔV = 0.2a³/4, this is 0.109 eV at 1 nm, or 0.38 of the electrostatic attraction. Without screening by mobile defects, both energies vary as 1/r in this direction, so the ratio stays at 0.38. Such screening weakens only the electrostatic term; with the factor exp(−r/λ) the ratio reaches about 1 at r = λ. A vacancy with inward relaxation would be repelled from the same place.

*The core.* The point-charge field reaches 10 MV/cm, a rough breakdown field, at √(1.44/10) nm = 0.38 nm. This is less than one lattice parameter from the jog. A bulk breakdown criterion does not apply over so short a distance, and neither does a macroscopic permittivity. Binding at the jog itself needs an atomistic calculation.

**The model and a real barrier**

The example describes an isolated jog in bulk MgO at high temperature. A thin MgO barrier differs in three ways. Electrodes a few nanometres away screen the jog, so the bulk 1/r potential fails at distances comparable with the film thickness. At room temperature kT is five times smaller. In bulk, with the permittivity held fixed and mobile defects ignored, r_T would grow fivefold to about 11 nm, but the electrodes cut this down: for a jog and a vacancy in the mid-plane of a 2 nm film between ideal metal electrodes it is about 1.8 nm. Vacancies may also be too slow to respond. Grain boundaries and electron traps can supply compensating charge. One trapped electron brings the net charge of a +e jog to zero, which removes its point-charge attraction altogether.

**What to do about it**

When building a simulation cell, count the ions in the missing row. An odd segment leaves two jogs of equal charge and a cell with total charge −q or +q. An even segment leaves a neutral cell with opposite jogs, which attract each other. Keep the jogs well apart, or correct for their interaction. That interaction has an elastic part as well as a Coulomb part. For jog separation L ≫ h, isotropic elasticity gives an attraction μb²h²/[8π(1 − ν)L] for odd and even segments alike, about 0.06 eV·nm/L with the values above, against 0.144 eV·nm/L for the screened Coulomb term. Take half the formal ionic charge as the magnitude of the unscreened charge of an elementary jog, even when the electronic calculation reports smaller ionic charges. Integrating a relaxed, self-consistent charge density over a smooth window around the jog does not return this value: it tends to the screened charge Q/ε_r.

Check the electron count and the occupation of gap states before comparing energies. A cell made neutral by adding or removing electrons may describe a jog with a trapped carrier instead of the ionic reference state.

When estimating vacancy capture or climb, treat +e and −e jogs separately and include the elastic interaction. Doping that raises the cation-vacancy concentration favours the conversion of +e jogs into −e jogs, provided that temperature is held fixed and the vacancies can reach the line. Sustained climb by vacancy absorption at jogs still requires a supply of anion vacancies. The numerical output below lists the main values.

Computed results

```
LATTICE TESTS (charges in units of formal charge q)
straight dislocation, net charge: 0.0 q
jog, missing row starts with cation: -0.5 q
  same, window width 4 (a/2): -0.5039 q
  same, window width 8 (a/2): -0.501 q
jog, missing row starts with anion: 0.5 q
cation-start jog after local distortion: -0.4991 q
far end of 81-ion missing segment: -0.5 q
far end of 80-ion missing segment: 0.5 q
double jog, rows end level: 0.0 q
double jog, rows end one ion apart: -1.0 q
core charge of z=0 layer, lower core: 0.5 q
core charge of z=0 layer, core one step up: -0.5 q
half-row charge from far potential, three directions: [0.5, 0.5, 0.5] q
COVALENT ROW (formal charge 2e)
half site-energy splitting: 3.0 eV
hopping energy: 2.5 eV
partial charge of a mid-row cation: 1.698 e
odd row, left and right ends: 1.0 1.0 e
even row, left and right ends: 1.0 -1.0 e
left end, end-site energy lowered by 2 eV: 1.0 e
left end after trapping one electron: 0.0 e
MgO EXAMPLE (rough typical inputs)
lattice parameter: 0.42 nm
relative permittivity: 10
temperature: 1500 K
trivalent impurity: 10 ppm of cation sites
Burgers vector length: 0.297 nm
jog height: 0.148 nm
jog charge magnitude: 1 e = 1.602e-19 C
thermal energy kT: 0.129 eV
potential at 1 nm: 0.144 V
field at 1 nm: 1.44 MV/cm
+e jog and -2e vacancy at 1 nm, attraction: 0.288 eV
distance where attraction equals kT: 2.23 nm
NEGLECTED EFFECTS
Debye length: 6.64 nm
kT distance with Debye screening: 1.72 nm
kT distance, permittivity 25% higher: 1.78 nm
shear modulus: 100 GPa; Poisson ratio: 0.2
vacancy relaxation volume / ion-pair volume: 0.2
largest elastic attraction at 1 nm: 0.109 eV
elastic / Coulomb attraction at 1 nm: 0.38
rough breakdown field: 10 MV/cm
jog field exceeds it inside: 0.38 nm
```
